# Image-force energy gain of an ion neutralized near a metal: verification in Python

```python
"""
Result under test: a singly charged ion that approaches an ideal metal and is
neutralized at distance z from the image plane has gained the kinetic energy
    gain = C / (4 z),   C = e^2 / (4 pi eps0),
from the image force.  Lengths are in nm and energies in eV.
The program also sizes effects neglected by this model for Ar+ on copper.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import ellipkm1

C = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
z = 0.2                                              # nm
gain = C / (4 * z)
force = C / (4 * z**2)                                 # eV/nm

# --- Induced charge: r = z tan(theta), ring charge = -sin(theta) dtheta ---


def ring_potential(theta, rho, depth):
    """Potential / C at (rho, depth) of the induced charge per dtheta."""
    r = z * np.tan(theta)
    far2 = (r + rho)**2 + depth**2
    near2 = max((r - rho)**2 + depth**2, 1e-300)
    return (-np.sin(theta) * 2 / np.pi * ellipkm1(near2 / far2)
            / np.sqrt(far2))


def surface_potential(rho, depth):
    split = np.arctan(rho / z)
    total = 0.0
    for low, high in ((0.0, split), (split, np.pi / 2)):
        if high > low:
            total += quad(ring_potential, low, high, args=(rho, depth),
                          epsabs=1e-9, epsrel=1e-8, limit=200)[0]
    return total


worst_potential = 0.0
for rho, depth in ((0.0, 0.1), (0.15, 0.05), (0.4, 0.2), (0.3, 0.0)):
    ion_part = 1 / np.hypot(rho, z + depth)
    remainder = abs(surface_potential(rho, depth) + ion_part) / ion_part
    worst_potential = max(worst_potential, remainder)
assert worst_potential < 1e-5


def force_from_surface_charge(height):
    """Attraction obtained by summing Coulomb forces of induced rings."""
    def integrand(theta):
        r = height * np.tan(theta)
        return np.sin(theta) * height / (r**2 + height**2)**1.5
    return C * quad(integrand, 0, np.pi / 2)[0]


force_numeric = force_from_surface_charge(z)
work_numeric = quad(force_from_surface_charge, z, np.inf)[0]
assert abs(force_numeric / force - 1) < 1e-7
assert abs(work_numeric / gain - 1) < 1e-6

# Energy account: ion-surface interaction plus self-energy of surface charge.
interaction = -C * quad(
    lambda t: np.sin(t) / np.hypot(z * np.tan(t), z), 0, np.pi / 2)[0]
nodes, weights = np.polynomial.legendre.leggauss(30)
angles = (nodes + 1) * np.pi / 4
self_energy = 0.5 * C * sum(
    w * np.pi / 4 * -np.sin(a) * surface_potential(z * np.tan(a), 0.0)
    for a, w in zip(angles, weights))
assert abs(self_energy / gain - 1) < 1e-4
assert abs((interaction + self_energy) / -gain - 1) < 2e-4

# --- Copper as a free-electron metal, one electron per atom ---
lattice = 0.361                                      # nm, rough input
density = 4 / lattice**3                               # nm^-3
density_si = density * 1e27
fermi = (const.hbar**2 * (3 * np.pi**2 * density_si)**(2 / 3)
         / (2 * const.m_e) / const.e)                  # eV
k_screen = np.sqrt(4 * np.pi * C * 1.5 * density / fermi)   # nm^-1
omega_s = np.sqrt(density_si * const.e**2
                  / (2 * const.epsilon_0 * const.m_e))      # rad/s


def reflection(q):
    return np.exp(-2 * np.arcsinh(q / k_screen))


# Finite-difference potential of one surface wave number near a screened metal.
q_test, step = 2.5, 0.001
grid = np.arange(-1000, 6001) * step
screening = np.where(grid < -step / 2, k_screen**2, 0.0)
screening[1000] = k_screen**2 / 2
bands = np.zeros((3, grid.size))
bands[0, 1:] = bands[2, :-1] = -1 / step**2
bands[1] = 2 / step**2 + q_test**2 + screening
source = np.zeros(grid.size)
source_index = 1000 + round(z / step)
source[source_index] = 1 / step
green = solve_banded((1, 1), bands, source)[source_index]
reflection_numeric = (1 - 2 * q_test * green) * np.exp(2 * q_test * z)
assert abs(reflection_numeric - reflection(q_test)) < 1e-3

edge_distance = z - 1 / k_screen
gain_screened = 0.5 * C * quad(
    lambda q: reflection(q) * np.exp(-2 * q * edge_distance), 0, np.inf)[0]

# --- Ion motion and delayed screening ---
sheath_energy = 20.0                                 # eV, rough typical input
mass_number = 40                                     # argon, rounded
mass = mass_number * const.atomic_mass
speed_before = np.sqrt(2 * sheath_energy * const.e / mass)
speed_after = np.sqrt(2 * (sheath_energy + gain) * const.e / mass)

# Driven oscillator, in units where its frequency is one.
rate = 0.5
motion = solve_ivp(lambda t, y: [y[1], np.exp(rate * t) - y[0]],
                   (-40, 0), [0, 0], rtol=1e-9, atol=1e-12)
assert abs(motion.y[0, -1] - 1 / (1 + rate**2)) < 1e-6

lag = speed_after / omega_s * 1e9                      # nm
delay_loss = 0.5 * C * quad(
    lambda q: np.exp(-2 * q * z) * (lag * q)**2 / (1 + (lag * q)**2),
    0, np.inf)[0]

# --- Polarization of the ion ---
alpha = 0.001                                        # nm^3, rough input
image_field = C / (2 * z)**2                           # V/nm
polarization = (0.5 * alpha * image_field**2 / C
                / (1 - alpha / (4 * z**3)))
shell = 8.0
spring = shell**2 * C / alpha


def shell_energy(shift):
    charges = np.array([1 + shell, -shell])
    heights = np.array([z, z + shift])
    image_part = -0.5 * C * np.sum(
        np.outer(charges, charges) / np.add.outer(heights, heights))
    return image_part + 0.5 * spring * shift**2


best = minimize_scalar(shell_energy, bounds=(0, 0.005), method="bounded",
                       options={"xatol": 1e-10})
polarization_numeric = shell_energy(0.0) - best.fun
# The shell has a finite displacement, unlike an ideal point dipole.
assert abs(polarization_numeric / polarization - 1) < 0.02

# --- Short-range repulsion above one copper atom: ZBL potential ---
z_ar, z_cu = 18, 29
bohr = const.physical_constants["Bohr radius"][0] * 1e9
zbl_length = 0.8854 * bohr / (z_ar**0.23 + z_cu**0.23)
zbl_weights = np.array([0.1818, 0.5099, 0.2802, 0.02817])
zbl_rates = np.array([3.2, 0.9423, 0.4029, 0.2016])
assert abs(zbl_weights.sum() - 1) < 1e-3               # bare nuclei at contact


def repulsion(distance):
    screen = np.sum(zbl_weights * np.exp(-zbl_rates * distance / zbl_length))
    return C * z_ar * z_cu / distance * screen


plane_offsets = (0.17, 0.12)                         # nm, rough inputs

print(f"Coulomb constant C = {C:.5f} eV nm")
print(f"neutralization distance z = {z:.2f} nm")
print(f"ion-image separation = {2 * z:.2f} nm")
print(f"image force, formula = {force:.3f} eV/nm")
print(f"image force, surface-charge sum = {force_numeric:.3f} eV/nm")
print(f"energy gain, formula = {gain:.4f} eV")
print(f"energy gain, integrated work = {work_numeric:.4f} eV")
print(f"energy gain, converted = {gain * const.e:.3e} J")
print(f"largest relative potential remainder = {worst_potential:.1e}")
print(f"ion-surface-charge interaction = {interaction:.4f} eV")
print(f"surface-charge self-energy = {self_energy:.4f} eV")
print(f"sum of these energies = {interaction + self_energy:.4f} eV")
print(f"gain collected beyond 2 nm = {C / (4 * 2.0):.3f} eV")
for other in (0.15, 0.25):
    print(f"gain if neutralized at {other:.2f} nm = {C / (4 * other):.3f} eV")
print(f"argon mass number, rounded = {mass_number}")
print(f"ion energy from sheath = {sheath_energy:.1f} eV")
print(f"energy with image gain = {sheath_energy + gain:.1f} eV")
print(f"image gain / sheath energy = {100 * gain / sheath_energy:.1f} %")
print(f"speed before image gain = {speed_before / 1000:.2f} km/s")
print(f"speed after image gain = {speed_after / 1000:.2f} km/s")
print(f"copper lattice constant, rough = {lattice:.3f} nm")
print(f"free-electron density = {density:.1f} nm^-3")
print(f"free-electron Fermi energy = {fermi:.2f} eV")
print(f"Thomas-Fermi screening length = {1 / k_screen:.4f} nm")
print(f"reflection at q = {q_test:.1f} nm^-1, formula = "
      f"{reflection(q_test):.4f}")
print(f"reflection, finite differences = {reflection_numeric:.4f}")
print(f"gain with Thomas-Fermi screening = {gain_screened:.4f} eV")
print(f"change due to that screening = {gain_screened - gain:.4f} eV")
print(f"surface-plasmon energy = {const.hbar * omega_s / const.e:.2f} eV")
print(f"ion travel per 1/omega_s = {lag:.2e} nm")
print(f"gain lost by delay, undamped plasmon only = {delay_loss:.1e} eV")
print(f"ion polarizability volume, rough = {alpha:.3f} nm^3")
print(f"image field at ion = {image_field:.2f} V/nm")
print(f"extra gain from polarization, formula = {polarization:.4f} eV")
print(f"extra gain, shell model = {polarization_numeric:.4f} eV")
for offset in plane_offsets:
    print(f"one-atom ZBL repulsion, image plane {offset:.2f} nm from nuclei = "
          f"{repulsion(z + offset):.2f} eV")
print("checks complete")
```

Output:

```
Coulomb constant C = 1.43996 eV nm
neutralization distance z = 0.20 nm
ion-image separation = 0.40 nm
image force, formula = 9.000 eV/nm
image force, surface-charge sum = 9.000 eV/nm
energy gain, formula = 1.8000 eV
energy gain, integrated work = 1.8000 eV
energy gain, converted = 2.884e-19 J
largest relative potential remainder = 2.1e-15
ion-surface-charge interaction = -3.5999 eV
surface-charge self-energy = 1.8000 eV
sum of these energies = -1.8000 eV
gain collected beyond 2 nm = 0.180 eV
gain if neutralized at 0.15 nm = 2.400 eV
gain if neutralized at 0.25 nm = 1.440 eV
argon mass number, rounded = 40
ion energy from sheath = 20.0 eV
energy with image gain = 21.8 eV
image gain / sheath energy = 9.0 %
speed before image gain = 9.82 km/s
speed after image gain = 10.26 km/s
copper lattice constant, rough = 0.361 nm
free-electron density = 85.0 nm^-3
free-electron Fermi energy = 7.05 eV
Thomas-Fermi screening length = 0.0553 nm
reflection at q = 2.5 nm^-1, formula = 0.7592
reflection, finite differences = 0.7592
gain with Thomas-Fermi screening = 1.8086 eV
change due to that screening = 0.0086 eV
surface-plasmon energy = 7.66 eV
ion travel per 1/omega_s = 8.82e-04 nm
gain lost by delay, undamped plasmon only = 1.7e-05 eV
ion polarizability volume, rough = 0.001 nm^3
image field at ion = 9.00 V/nm
extra gain from polarization, formula = 0.0290 eV
extra gain, shell model = 0.0289 eV
one-atom ZBL repulsion, image plane 0.17 nm from nuclei = 0.08 eV
one-atom ZBL repulsion, image plane 0.12 nm from nuclei = 0.24 eV
checks complete
```
